# Fluence for amorphization by randomly placed ion tracks: a program that tests the result

```python
"""
Direct-impact amorphization by randomly placed cylinders.

Result under test: if each ion amorphizes a cylinder of radius R normal to
the surface, and impacts are independent and uniform, the expected amorphous
area fraction is f = 1 - exp(-a*F), with a = pi*R**2 and F the fluence.
Hence 99 percent coverage needs F = ln(100)/a, about 3.7e13 ions/cm2 for
R = 2 nm.

Lengths are in nm and fluences in nm^-2 unless a label says otherwise.
The simulation finds coverage from distances between points and impacts only.
"""
import numpy as np
from scipy.spatial import cKDTree

radius = 2.0
target = 0.99
per_cm2 = (1e-2 / 1e-9) ** 2      # number of nm^2 in one cm^2

area = np.pi * radius**2
fluence_99 = -np.log(1 - target) / area
fluence_half = np.log(2) / area
fluence_no_overlap = target / area


def coverage(fluence):
    return 1 - np.exp(-area * fluence)


# Finite area: add ions one at a time until at most 1 percent is uncovered.
finite_area = 1.0e6               # one square micrometre
miss_one = 1 - area / finite_area
uncovered = 1.0
ion_count = 0
while uncovered > 1 - target:
    uncovered *= miss_one
    ion_count += 1
fluence_counted = ion_count / finite_area
# Finite-area correction is about a/(2S), plus rounding up to a whole ion.
assert abs(fluence_counted / fluence_99 - 1) < 2e-5

# Random impacts on periodic squares, hits counted at random test points.
rng = np.random.default_rng(2024)
side = 200.0
squares = 16
test_points = 30000


def simulate(fluence):
    """Mean and standard error of coverage, single-hit share, mean hits."""
    number = int(round(fluence * side**2))
    rows = []
    for _ in range(squares):
        impacts = rng.random((number, 2)) * side
        points = rng.random((test_points, 2)) * side
        tree = cKDTree(impacts, boxsize=side)
        hits = tree.query_ball_point(points, radius, return_length=True)
        rows.append([np.mean(hits > 0), np.mean(hits == 1), np.mean(hits)])
    rows = np.array(rows)
    return rows.mean(axis=0), rows.std(axis=0, ddof=1) / np.sqrt(squares)


cases = [("half-coverage fluence", fluence_half),
         ("no-overlap estimate", fluence_no_overlap),
         ("99 percent fluence", fluence_99)]
simulated = []
for name, fluence in cases:
    mean, error = simulate(fluence)
    assert error[0] < 0.003
    assert abs(mean[0] - coverage(fluence)) < 5 * error[0]
    simulated.append((name, fluence, mean, error))

mean, error = simulated[-1][2:]
mean_hits = area * fluence_99
single_hit = mean_hits * np.exp(-mean_hits)
assert error[0] < 0.0008
assert abs(mean[1] - single_hit) < 5 * error[1]
assert abs(mean[2] - mean_hits) < 5 * error[2]

# The stated rounded value must agree with the result to two figures.
rounded_cm2 = float(f"{fluence_99 * per_cm2:.1e}")
assert abs(rounded_cm2 / 3.7e13 - 1) < 1e-9

print(f"cylinder radius: {radius:.1f} nm")
print(f"cylinder cross-section: {area:.4f} nm^2")
print(f"ln(100): {-np.log(1 - target):.4f}")
print(f"fluence for 99 percent coverage: {fluence_99:.4f} nm^-2")
print(f"the same, converted: {fluence_99 * per_cm2:.3e} ions/cm^2")
print(f"rounded to two figures: {rounded_cm2:.1e} ions/cm^2")
print(f"coverage at rounded fluence: "
      f"{100 * coverage(rounded_cm2 / per_cm2):.2f} percent")
print(f"fluence for 50 percent coverage: {fluence_half:.4f} nm^-2")
print(f"no-overlap estimate: {fluence_no_overlap:.4f} nm^-2")
print(f"coverage at no-overlap estimate: "
      f"{100 * coverage(fluence_no_overlap):.2f} percent")
print(f"correct fluence / no-overlap estimate: "
      f"{fluence_99 / fluence_no_overlap:.3f}")
print(f"finite area for ion-by-ion count: {finite_area:.0f} nm^2")
print(f"ions counted to reach 99 percent: {ion_count}")
print(f"fluence from that count: {fluence_counted:.6f} nm^-2")
print(f"simulation: {squares} squares of side {side:.0f} nm, "
      f"{test_points} test points each")
for name, fluence, values, errors in simulated:
    print(f"simulated coverage, {name}: {100 * values[0]:.2f} "
          f"+/- {100 * errors[0]:.2f} percent "
          f"(formula {100 * coverage(fluence):.2f})")
print(f"mean hits per point at 99 percent: formula {mean_hits:.3f}, "
      f"simulated {mean[2]:.3f} +/- {error[2]:.3f}")
print(f"area hit exactly once at 99 percent: formula "
      f"{100 * single_hit:.2f}, simulated {100 * mean[1]:.2f} "
      f"+/- {100 * error[1]:.2f} percent")
print("no test failed")
```

It prints:

```
cylinder radius: 2.0 nm
cylinder cross-section: 12.5664 nm^2
ln(100): 4.6052
fluence for 99 percent coverage: 0.3665 nm^-2
the same, converted: 3.665e+13 ions/cm^2
rounded to two figures: 3.7e+13 ions/cm^2
coverage at rounded fluence: 99.04 percent
fluence for 50 percent coverage: 0.0552 nm^-2
no-overlap estimate: 0.0788 nm^-2
coverage at no-overlap estimate: 62.84 percent
correct fluence / no-overlap estimate: 4.652
finite area for ion-by-ion count: 1000000 nm^2
ions counted to reach 99 percent: 366466
fluence from that count: 0.366466 nm^-2
simulation: 16 squares of side 200 nm, 30000 test points each
simulated coverage, half-coverage fluence: 49.99 +/- 0.11 percent (formula 50.00)
simulated coverage, no-overlap estimate: 62.79 +/- 0.13 percent (formula 62.84)
simulated coverage, 99 percent fluence: 99.00 +/- 0.02 percent (formula 99.00)
mean hits per point at 99 percent: formula 4.605, simulated 4.597 +/- 0.004
area hit exactly once at 99 percent: formula 4.61, simulated 4.59 +/- 0.05 percent
no test failed
```
